**Kinetic demixing of (Co,Mg)O between two oxygen pressures**

In the steady state $x^\gamma/(1-x)\propto p^{(\gamma-1)/2}$, where $x$ is the cobalt cation fraction, $p$ the local equivalent oxygen pressure and $\gamma=D_{\rm Co}/D_{\rm Mg}$ the constant diffusivity ratio. The program asserts that a vacancy-jump model reproduces the cation force and the vacancy exponents for three defect charges. It integrates the time-dependent cation balance from a uniform crystal and asserts agreement with the steady profile, velocity and composition path. Further assertions cover the initial cobalt drift, the reversal when cobalt is slower, a strongly composition-dependent diffusivity and the correlated transport matrix. For the 200 µm example at 1500 K, cobalt fractions are 0.17 at the low-pressure surface and 0.70 at the high-pressure surface. The crystal moves at 4.1 µm/h relative to its oxygen lattice. The material inputs are rough typical values, and the output also shows how several neglected effects change the result. The correlated case holds the ratio of tracer diffusivities at 2, not the ratio of jump rates. The fixed-vacancy case assumes that hole transport stays easy.

## Verification by program

```python
"""Kinetic demixing of (Co,Mg)O between two oxygen pressures.

Result under test: in the steady state, with x the Co cation fraction,
gamma = D_Co/D_Mg constant and p the oxygen pressure,
    x**gamma/(1-x) is proportional to p**((gamma-1)/2),
so the faster cation is enriched at the high-pressure surface.
Reduced units: length L, diffusivity D_Mg at p_high and x0, time L^2/D_Mg.
u = (p/p_high)**m is the relative vacancy concentration.
Depth runs from 0 (low pressure) to 1 (high pressure).
v is the crystal velocity relative to the immobile oxygen lattice.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

# Example inputs; material parameters are rough typical values.
temperature = 1500.0
p_low, p_high = 1e-4, 0.2             # bar
thickness_cm = 0.02
d_mg = 1e-9                           # cm^2/s at p_high
gamma0, m0, x0 = 2.0, 0.25, 0.5
log_ratio = np.log(p_high / p_low)
kt_ev = const.k * temperature / const.e
time_h = thickness_cm**2 / d_mg / 3600
speed_um_h = d_mg / thickness_cm * 1e4 * 3600


def jump_model(z):
    """Compare biased vacancy jumps with the continuum cation force."""
    def log_p(s):
        return -2 + 1.5 * s + 0.3 * np.sin(s)

    def fraction(s):
        return 0.4 + 0.1 * np.sin(2 * s)

    def log_vacancy(lp):
        def balance(lv):
            log_hole = lv + np.log(max(z, 1))
            return lv + z * log_hole - np.log(1e-6) - 0.5 * lp
        return brentq(balance, -60, 20, xtol=1e-13)

    s, h = 0.5, 1e-3
    left, right = s - h / 2, s + h / 2
    lv_l, lv_r = log_vacancy(log_p(left)), log_vacancy(log_p(right))
    # Hole equilibrium: reduced potential = -log(hole concentration).
    bias = z * (lv_r - lv_l) / 2
    flux = (fraction(left) * np.exp(lv_r + bias)
            - fraction(right) * np.exp(lv_l - bias)) / h
    measured = flux / np.exp(log_vacancy(log_p(s)))
    force_p = 0.5 * (1.5 + 0.3 * np.cos(s))
    expected = fraction(s) * force_p - 0.2 * np.cos(2 * s)
    exponent = (log_vacancy(0.5) - log_vacancy(-0.5))
    return measured, expected, exponent


jump_errors = []
exponents = []
for charge in (0, 1, 2):
    measured, expected, exponent = jump_model(charge)
    jump_errors.append(abs(measured - expected))
    exponents.append(exponent)
    assert abs(measured - expected) < 1e-5
    assert abs(exponent - 1 / (2 * (1 + charge))) < 1e-9


def transient_rhs(t, y, gamma, b):
    """Finite-volume cation balance; b gives D ~ exp(b*(x-x0))."""
    x = y[:-1]
    h = 1 / (len(x) - 1)
    xm = (x[1:] + x[:-1]) / 2
    dx = np.diff(x) / h
    scale = np.exp(b * (xm - x0))
    q = (gamma * xm + 1 - xm) / (2 * m0 * h)
    r = (gamma - 1) * dx / 2
    growth = np.r_[1, np.cumprod((q + r) / (q - r))]
    source = 1 / (scale * (q - r))
    forced = np.r_[0, growth[1:] * np.cumsum(source / growth[1:])]
    u_low = np.exp(-m0 * log_ratio)
    v = (1 - growth[-1] * u_low) / forced[-1]
    u = growth * u_low + v * forced
    um = (u[1:] + u[:-1]) / 2
    co_flux = gamma * scale * (xm * np.diff(u) / (2 * m0 * h) - um * dx)
    relative = co_flux - v * xm
    dxdt = -np.diff(np.r_[0, relative, 0]) / h
    dxdt[[0, -1]] *= 2
    return np.r_[dxdt, v]


def run_transient(n, gamma=gamma0, b=0.0, end=60.0):
    start = np.r_[np.full(n + 1, x0), 0.0]
    sol = solve_ivp(transient_rhs, (0, end), start, method="BDF",
                    args=(gamma, b), rtol=1e-6, atol=1e-9,
                    dense_output=True)
    assert sol.success
    final = sol.y[:-1, -1]
    v = transient_rhs(end, sol.y[:, -1], gamma, b)[-1]
    return sol, final, v


def path_log(x, gamma):
    return gamma * np.log(x) - np.log(1 - x)


def closed_solution():
    """Use the integrated composition path and depth quadrature."""
    g = gamma0

    def high_end(xl):
        target = path_log(xl, g) + (g - 1) * log_ratio / 2
        return brentq(lambda x: path_log(x, g) - target, xl, 1 - 1e-12)

    def depth_density(x, xl):
        lp = 2 * (path_log(x, g) - path_log(xl, g)) / (g - 1)
        u = np.exp(m0 * (lp - log_ratio))
        return g / (g - 1) * u / (x * (1 - x))

    def mean_error(xl):
        xh = high_end(xl)
        total = quad(depth_density, xl, xh, args=(xl,))[0]
        moment = quad(lambda x: x * depth_density(x, xl), xl, xh)[0]
        return moment / total - x0

    xl = brentq(mean_error, 0.005, x0)
    xh = high_end(xl)
    v = quad(depth_density, xl, xh, args=(xl,))[0]

    def at_depth(depth):
        if depth == 0:
            return xl
        if depth == 1:
            return xh
        return brentq(lambda x: quad(depth_density, xl, x,
                                     args=(xl,))[0] / v - depth, xl, xh)
    return xl, xh, v, at_depth


def steady_variant(m=m0, b=0.0, w=0.0, f=1.0):
    """Steady path with composition, non-ideality or correlation terms."""
    def slope(s, y):
        x = y[0]
        db = np.exp(m * s + b * (x - x0))
        da = gamma0 * db
        resistance = (x / da + (1 - x) / db
                      - (1 - f) / (x * da + (1 - x) * db))
        step = 0.5 / resistance
        factor = 1 - 2 * w * x * (1 - x)
        dx = x * (1 - x) * (1 / db - 1 / da) * step / factor
        return [dx, step, x * step]

    def shoot(xl):
        return solve_ivp(slope, (-log_ratio, 0), [xl, 0, 0],
                         rtol=1e-8, atol=1e-10).y[:, -1]

    def mean_error(xl):
        end = shoot(xl)
        return end[2] / end[1] - x0

    xl = brentq(mean_error, 0.005, x0)
    end = shoot(xl)
    return xl, end[0], end[1]


xl, xh, v, at_depth = closed_solution()
sol, final, v_pde = run_transient(200)
_, coarse, _ = run_transient(100)
depths = np.array([0, 0.25, 0.5, 0.75, 1])
profile = np.array([at_depth(s) for s in depths])
profile_error = np.max(abs(profile - final[(depths * 200).astype(int)]))
assert profile_error < 1e-3
assert abs(v_pde / v - 1) < 2e-3
path_target = (gamma0 - 1) * log_ratio / 2
path_pde = path_log(final[-1], gamma0) - path_log(final[0], gamma0)
assert abs(path_pde - path_target) < 0.01
assert final[-1] > x0 > final[0]

# Metal chemical potentials must fall along the common cation drift.
co_drop = kt_ev * (np.log(final[-1] / final[0]) - log_ratio / 2)
mg_drop = kt_ev * (np.log((1 - final[-1]) / (1 - final[0]))
                   - log_ratio / 2)
assert co_drop < 0 and mg_drop < 0

# Early transport through the midplane tests the initial relative drift.
early = 0.001
early_x = sol.sol(early)[:-1]
surplus = np.trapezoid(early_x[100:] - x0, dx=1 / 200) \
    if hasattr(np, "trapezoid") else np.trapz(early_x[100:] - x0, dx=1 / 200)
initial_flux = (x0 * (1 - x0) * (gamma0 - 1)
                * (1 - np.exp(-m0 * log_ratio)) / (2 * m0))
assert abs(surplus / (initial_flux * early) - 1) < 0.05

# If Co is slower, the same transient must reverse its enrichment.
_, reverse, _ = run_transient(100, gamma=0.5)
assert reverse[-1] < x0 < reverse[0]

# A strong composition dependence changes depth but not the path law.
b_strong = np.log(100)
varied = steady_variant(b=b_strong)
_, varied_pde, varied_v = run_transient(200, b=b_strong, end=200)
varied_path = path_log(varied_pde[-1], gamma0) \
    - path_log(varied_pde[0], gamma0)
assert abs(varied_path - path_target) < 0.03
assert abs(varied_pde[0] - varied[0]) < 0.005
assert abs(varied_pde[-1] - varied[1]) < 0.005
assert abs(varied_v / varied[2] - 1) < 0.01

# Solve the correlated transport matrix directly.
f_fcc = 0.7815
frac = np.array([0.35, 0.65])
diff = np.array([2.0, 1.0])
mean_d = frac @ diff
matrix = np.diag(frac * diff) + (1 - f_fcc) / f_fcc \
    * np.outer(frac * diff, frac * diff) / mean_d
forces = np.linalg.solve(matrix, frac)
formula = np.sum(frac / diff) - (1 - f_fcc) / mean_d
assert abs(frac @ forces - formula) < 1e-12
assert abs(forces[1] - forces[0] - (1 / diff[1] - 1 / diff[0])) < 1e-12

# Regular-solution thermodynamic factor from the activity itself.
interaction_ev = 0.05
w = interaction_ev / kt_ev


def log_activity(x):
    return np.log(x) + w * (1 - x)**2


dx = 1e-5
factor = x0 * (log_activity(x0 + dx) - log_activity(x0 - dx)) / (2 * dx)
assert abs(factor - (1 - 2 * w * x0 * (1 - x0))) < 1e-7
nonideal = steady_variant(w=w)
correlated = steady_variant(f=f_fcc)
impurity = steady_variant(m=0.0)
base_ode = steady_variant()
assert np.max(abs(np.array(base_ode) - np.array([xl, xh, v]))) < 1e-5
for case in (nonideal, correlated, impurity, varied):
    assert case[1] > x0 > case[0]

# Last time at which any node differs from steady state by over 0.01.
times = np.geomspace(1e-4, 60, 3000)
states = sol.sol(times)
deviation = np.max(abs(states[:-1] - final[:, None]), axis=0)
last = np.where(deviation > 0.01)[0][-1]
settle = times[last + 1]
travel_um = states[-1, last + 1] * thickness_cm * 1e4

# Size other neglected effects from rough material inputs.
vacancy = 1e-3
hole_mobility = 0.1                   # cm^2/(V s)
oxygen_d = 1e-12                      # cm^2/s
lattice_nm = 0.424
metal_pressure = 1e-9                 # bar for pure CoO/Co
mean_d_cm = d_mg * (gamma0 * x0 + 1 - x0)
ion_hole = 4 * mean_d_cm / (kt_ev * vacancy * hole_mobility)
oxygen_share = oxygen_d * log_ratio / 2 / (v * d_mg)
storage_h = vacancy * thickness_cm**2 / mean_d_cm / 3600
sites = 4 / (lattice_nm * 1e-9)**3
v_m_s = v * d_mg / thickness_cm * 0.01
o2_mass = 2 * 15.999 * const.atomic_mass
gas_hits = np.array([p_low, p_high]) * 1e5 / np.sqrt(
    2 * np.pi * o2_mass * const.k * temperature)
exchange = v_m_s * sites / 2 / gas_hits
metal_limit = metal_pressure * xl**2
assert metal_limit < p_low

print(f"Temperature: {temperature:.0f} K; kT: {kt_ev:.4f} eV")
print(f"Oxygen pressures, low/high: {p_low:.1e} / {p_high:.1f} bar")
print(f"Logarithm of pressure ratio: {log_ratio:.4f} (no unit)")
print(f"Oxygen potential difference: {kt_ev*log_ratio:.4f} eV per O2")
print(f"Slab thickness: {thickness_cm*1e4:.0f} um")
print(f"Initial Co fraction: {x0:.2f} (no unit)")
print(f"D_Mg at high pressure (rough input): {d_mg:.1e} cm2/s")
print(f"D_Co/D_Mg (rough input): {gamma0:.1f}; exponent m: {m0:.2f}")
print(f"Vacancy exponents for z=0,1,2: {np.round(exponents, 5)}")
print(f"Largest jump-law error: {max(jump_errors):.1e} (reduced flux)")
print(f"Co fraction at low/high surface: {xl:.4f} / {xh:.4f}")
for s, x in zip(depths, profile):
    lp = 2 * (path_log(x, gamma0) - path_log(xl, gamma0)) / (gamma0 - 1)
    print(f"Depth {s*200:.0f} um: Co {x:.4f}, O2 {p_low*np.exp(lp):.3e} bar")
print(f"Reduced velocity v*L/D_Mg: {v:.4f} (no unit)")
print(f"Steady crystal velocity: {v*speed_um_h:.3f} um/h")
print(f"Path logarithm, transient/formula: {path_pde:.4f} / {path_target:.4f}")
print(f"Largest profile difference: {profile_error:.1e} Co fraction")
mesh_shift = np.max(abs(final[[0, -1]] - coarse[[0, -1]]))
print(f"Surface shift, 100 to 200 cells: {mesh_shift:.1e} Co fraction")
print(f"Co metal potential, high minus low: {co_drop:.4f} eV")
print(f"Mg metal potential, high minus low: {mg_drop:.4f} eV")
print(f"Early Co transfer, transient/formula: "
      f"{surplus/(initial_flux*early):.4f} (ratio)")
for hours in (1, 10, 100):
    x = sol.sol(hours / time_h)[:-1]
    print(f"After {hours} h, Co at low/high: {x[0]:.4f} / {x[-1]:.4f}")
print(f"Time to within 0.01 of steady profile: {settle*time_h:.1f} h")
print(f"Crystal travel in that time: {travel_um:.0f} um")
print(f"Reversed case D_Co/D_Mg=0.5, low/high Co: "
      f"{reverse[0]:.4f} / {reverse[-1]:.4f}")
print(f"Interaction energy (rough input): {interaction_ev:.2f} eV")
print(f"Thermodynamic factor at x=0.5: {factor:.4f} (no unit)")
print(f"Correlation factor (fcc): {f_fcc:.4f} (no unit)")
for label, case in (("Non-ideal", nonideal), ("Correlated", correlated),
                    ("100-fold D(x)", varied), ("Fixed vacancies", impurity)):
    print(f"{label}: Co low/high {case[0]:.4f} / {case[1]:.4f}, "
          f"v {case[2]*speed_um_h:.3f} um/h")
print(f"Vacancy fraction (rough input): {vacancy:.1e} (no unit)")
print(f"Hole mobility (rough input): {hole_mobility:.1f} cm2/(V s)")
print(f"Ionic/hole conductivity: {ion_hole:.1e} (ratio)")
print(f"Oxygen diffusivity (rough input): {oxygen_d:.1e} cm2/s")
print(f"Oxygen/lattice-growth flux, mean gradient: {oxygen_share:.1e} (ratio)")
print(f"Vacancy adjustment time scale: {storage_h:.3f} h")
print(f"Lattice parameter (rough input): {lattice_nm:.3f} nm")
print(f"Exchange probability needed, low/high: "
      f"{exchange[0]:.1e} / {exchange[1]:.1e}")
print(f"Pure CoO/Co pressure (rough input): {metal_pressure:.1e} bar")
print(f"Co metal limit at low surface: {metal_limit:.1e} bar")
print("OK")
```

Output:

```
Temperature: 1500 K; kT: 0.1293 eV
Oxygen pressures, low/high: 1.0e-04 / 0.2 bar
Logarithm of pressure ratio: 7.6009 (no unit)
Oxygen potential difference: 0.9825 eV per O2
Slab thickness: 200 um
Initial Co fraction: 0.50 (no unit)
D_Mg at high pressure (rough input): 1.0e-09 cm2/s
D_Co/D_Mg (rough input): 2.0; exponent m: 0.25
Vacancy exponents for z=0,1,2: [0.5     0.25    0.16667]
Largest jump-law error: 2.1e-08 (reduced flux)
Co fraction at low/high surface: 0.1727 / 0.6978
Depth 0 um: Co 0.1727, O2 1.000e-04 bar
Depth 50 um: Co 0.3890, O2 4.725e-03 bar
Depth 100 um: Co 0.5304, O2 2.764e-02 bar
Depth 150 um: Co 0.6278, O2 8.640e-02 bar
Depth 200 um: Co 0.6978, O2 2.000e-01 bar
Reduced velocity v*L/D_Mg: 2.2679 (no unit)
Steady crystal velocity: 4.082 um/h
Path logarithm, transient/formula: 3.8004 / 3.8005
Largest profile difference: 3.1e-06 Co fraction
Surface shift, 100 to 200 cells: 9.2e-06 Co fraction
Co metal potential, high minus low: -0.3107 eV
Mg metal potential, high minus low: -0.6214 eV
Early Co transfer, transient/formula: 0.9953 (ratio)
After 1 h, Co at low/high: 0.4058 / 0.5395
After 10 h, Co at low/high: 0.2582 / 0.6230
After 100 h, Co at low/high: 0.1727 / 0.6978
Time to within 0.01 of steady profile: 37.3 h
Crystal travel in that time: 158 um
Reversed case D_Co/D_Mg=0.5, low/high Co: 0.8273 / 0.3022
Interaction energy (rough input): 0.05 eV
Thermodynamic factor at x=0.5: 0.8066 (no unit)
Correlation factor (fcc): 0.7815 (no unit)
Non-ideal: Co low/high 0.1369 / 0.7316, v 4.082 um/h
Correlated: Co low/high 0.1253 / 0.7365, v 5.084 um/h
100-fold D(x): Co low/high 0.1401 / 0.6215, v 3.356 um/h
Fixed vacancies: Co low/high 0.2198 / 0.7802, v 9.121 um/h
Vacancy fraction (rough input): 1.0e-03 (no unit)
Hole mobility (rough input): 0.1 cm2/(V s)
Ionic/hole conductivity: 4.6e-04 (ratio)
Oxygen diffusivity (rough input): 1.0e-12 cm2/s
Oxygen/lattice-growth flux, mean gradient: 1.7e-03 (ratio)
Vacancy adjustment time scale: 0.074 h
Lattice parameter (rough input): 0.424 nm
Exchange probability needed, low/high: 2.5e-04 / 1.2e-07
Pure CoO/Co pressure (rough input): 1.0e-09 bar
Co metal limit at low surface: 3.0e-11 bar
OK
```
